# Bond Indices and Synchronicity in the Elimination of Ethylene from Ethylalane: test program

```python
# Result under test: beta-hydride elimination H2Al-CH2-CH3 -> AlH3 + C2H4 has
# a four-centre saddle between ethylalane and the ethylene-alane side, where a
# bound complex precedes the separated products. Bond changes, with the
# separated pair as product, are measured by
#   W_AB = sum_{mu in A, nu in B} P_mu,nu^2     (Wiberg index, orthogonal basis)
#   dB_i = (B_saddle - B_reactant) / (B_product - B_reactant)
#   Sy = 1 - sum_i |dB_i - mean| / ((2n - 2) mean)     (Moyano synchronicity)
# P: spin-summed density matrix; B_i: index of bond i; n: number of bonds.
# Atom order: Al, C-alpha, C-beta, migrating H, 2 H(Al), 2 H(Ca), 2 H(Cb).
# Internally lengths are in bohr and energies in hartree.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'      # must precede the import of numpy
from functools import partial
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, lo, lib
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
show = partial(print, flush=True)
BOHR_NM = const.value('Bohr radius') * 1e9
ANGSTROM = 0.1 / BOHR_NM
HARTREE_J = const.value('Hartree energy')
HARTREE_EV = HARTREE_J / const.e
SYMBOLS = ['Al', 'C', 'C'] + ['H'] * 7
BONDS = [(0, 1), (1, 2), (2, 3), (0, 3)]
NAMES = ['Al-Ca', 'Ca-Cb', 'Cb-H', 'Al-H']
MIRROR = [0, 1, 2, 3, 5, 4, 7, 6, 9, 8]


def row(label, values, digits=4, unit=''):
    show(label + ':', ' '.join(f'{v:.{digits}f}' for v in values), unit)


def mean_field(symbols, x, basis='3-21g', dm=None, fitted=True):
    atoms = [(s, p.tolist()) for s, p in zip(symbols, x.reshape(-1, 3))]
    mf = scf.RHF(gto.M(atom=atoms, unit='Bohr', basis=basis, verbose=0))
    if fitted:
        mf = mf.density_fit(auxbasis='def2-svp-jkfit')
    mf.conv_tol, mf.conv_tol_grad, mf.conv_check = 1e-9, 1e-5, False
    mf.kernel(dm0=None if dm is None else np.asarray(dm))
    assert mf.converged, 'self-consistent field did not converge'
    return mf


def gradient(mf):
    return mf.nuc_grad_method().kernel().ravel()


def exact_hessian(mf):
    h = rhf_hessian.Hessian(mf).kernel()
    size = 3 * mf.mol.natm
    h = h.transpose(0, 2, 1, 3).reshape(size, size)
    return (h + h.T) / 2


def free_directions(x, mirror=None):
    """Displacements without translation or rotation, optionally mirror-even."""
    xyz = x.reshape(-1, 3) - x.reshape(-1, 3).mean(axis=0)
    n = len(xyz)
    rigid = [np.tile(axis, n) for axis in np.eye(3)]
    rigid += [np.cross(axis, xyz).ravel() for axis in np.eye(3)]
    r = np.linalg.qr(np.array(rigid).T)[0]
    projector = np.eye(3 * n) - r @ r.T
    if mirror is not None:
        reflection = np.kron(np.eye(n)[mirror], np.diag([1., 1., -1.]))
        projector = projector @ (np.eye(3 * n) + reflection) / 2
    w, v = np.linalg.eigh((projector + projector.T) / 2)
    return v[:, w > 0.5]


def valence_hessian(symbols, x):
    """Stretch, bend and torsion springs: only a start for the minimizer."""
    radius = {'H': 0.31, 'C': 0.76, 'Al': 1.21}
    n, a = len(symbols), x.reshape(-1, 3)
    near = [[j for j in range(n) if j != i and np.linalg.norm(a[i] - a[j])
             < 1.3 * ANGSTROM * (radius[symbols[i]] + radius[symbols[j]])]
            for i in range(n)]
    stretches = [(i, j) for i in range(n) for j in near[i] if i < j]
    bends = [(i, j, k) for j in range(n) for i in near[j] for k in near[j]
             if i < k]
    torsions = [(i, j, k, m) for j, k in stretches for i in near[j] if i != k
                for m in near[k] if m != j]
    springs = [0.14 if 'Al' in (symbols[i], symbols[j]) else 0.34
               for i, j in stretches]
    springs += [0.06 if symbols[j] == 'Al' else 0.12 for _, j, _ in bends]
    springs += [0.0025] * len(torsions)

    def values(flat):
        p = flat.reshape(-1, 3)
        out = [np.linalg.norm(p[i] - p[j]) for i, j in stretches]
        for i, j, k in bends:
            u, v = p[i] - p[j], p[k] - p[j]
            out.append(np.arccos(u @ v / np.sqrt((u @ u) * (v @ v))))
        for i, j, k, m in torsions:
            b1, b2, b3 = p[j] - p[i], p[k] - p[j], p[m] - p[k]
            n1, n2 = np.cross(b1, b2), np.cross(b2, b3)
            out.append(np.arctan2(np.linalg.norm(b2) * (b1 @ n2), n1 @ n2))
        return np.array(out)

    jacobian = []
    for shift in 1e-4 * np.eye(x.size):
        change = values(x + shift) - values(x - shift)
        change = (change + np.pi) % (2 * np.pi) - np.pi
        jacobian.append(change / 2e-4)
    jacobian = np.array(jacobian)
    return (jacobian * springs) @ jacobian.T + 0.004 * np.eye(x.size)


def update_hessian(h, dx, dg, climb):
    hs = h @ dx
    if not climb and dx @ dg > 1e-10 and dx @ hs > 1e-10:
        return h + np.outer(dg, dg) / (dx @ dg) - np.outer(hs, hs) / (dx @ hs)
    y = dg - hs
    ss, ys, yy = dx @ dx, y @ dx, y @ y + 1e-30
    phi = ys**2 / (yy * ss)
    powell = (np.outer(y, dx) + np.outer(dx, y)) / ss
    powell -= ys * np.outer(dx, dx) / ss**2
    return h + ys * np.outer(y, y) / (yy * ss) + (1 - phi) * powell


def walk(symbols, x, h, climb=False, trust=0.3, tol=5e-4, max_steps=20,
         mirror=None, dm=None, reached=None):
    """Rational-function steps to a minimum, or to a saddle if climb is set."""
    mf = mean_field(symbols, x, dm=dm)
    g = gradient(mf)
    radius, evaluations = trust, 1
    for _ in range(max_steps):
        if abs(g).max() < tol or (reached is not None and reached(x)):
            break
        q = free_directions(x, mirror)
        w, v = np.linalg.eigh(q.T @ h @ q)
        c = v.T @ (q.T @ g)
        move, k = np.zeros_like(c), int(climb)
        if climb:
            up = (w[0] + np.sqrt(w[0]**2 + 4 * c[0]**2)) / 2
            move[0] = c[0] / (up - w[0] + 1e-10)
        augmented = np.diag(np.append(w[k:], 0.0))
        augmented[-1, :-1] = augmented[:-1, -1] = c[k:]
        down = np.linalg.eigvalsh(augmented)[0] - 1e-8
        move[k:] = -c[k:] / (w[k:] - down)
        move *= min(1.0, radius / np.linalg.norm(move))
        dx = q @ (v @ move)
        new = mean_field(symbols, x + dx, dm=mf.make_rdm1())
        new_g = gradient(new)
        evaluations += 1
        h = update_hessian(h, dx, new_g - g, climb)
        if not climb and new.e_tot > mf.e_tot + 1e-7:
            radius = 0.4 * np.linalg.norm(dx)
            continue
        radius = min(trust, 1.5 * radius)
        x, mf, g = x + dx, new, new_g
    return x, mf, abs(g).max(), evaluations, h


def root_overlap(s):
    w, v = np.linalg.eigh(s)
    return (v * np.sqrt(w)) @ v.T


def indices(mf, scheme='lowdin', density=None):
    s = mf.get_ovlp()
    p = np.asarray(mf.make_rdm1()) if density is None else density
    if scheme == 'mayer':
        terms = (p @ s) * (p @ s).T
    else:
        if scheme == 'lowdin':
            t = root_overlap(s)
        else:
            c = lo.orth_ao(mf, 'nao')
            assert np.allclose(c.T @ s @ c, np.eye(len(s)), atol=1e-7)
            t = c.T @ s
        terms = (t @ p @ t.T)**2
    start = mf.mol.aoslice_by_atom()[:, 2]
    b = np.add.reduceat(np.add.reduceat(terms, start, 0), start, 1)
    return np.array([b[i, j] for i, j in BONDS])


def progress_from(triple):
    r, t, p = triple
    return (t - r) / (p - r)


def synchronicity(progress):
    d = np.asarray(progress, float)
    mean = d.mean(axis=-1, keepdims=True)
    n = d.shape[-1]
    return 1 - (abs(d - mean) / mean).sum(axis=-1) / (2 * n - 2)


def distances(x):
    a = x.reshape(-1, 3)
    return np.array([np.linalg.norm(a[i] - a[j]) for i, j in BONDS]) * BOHR_NM


def core_count(mf):
    elements = [mf.mol.atom_symbol(i) for i in range(mf.mol.natm)]
    return 5 * elements.count('Al') + elements.count('C')


def mp2_result(mf):
    """Fitted frozen-core correlation energy and unrelaxed density."""
    core, nocc = core_count(mf), int((mf.mo_occ > 0).sum())
    occ, vir = mf.mo_coeff[:, core:nocc], mf.mo_coeff[:, nocc:]
    factors = np.vstack([occ.T @ lib.unpack_tril(np.array(block)) @ vir
                         for block in mf.with_df.loop()])
    g = np.tensordot(factors, factors, axes=(0, 0))
    gap = mf.mo_energy[core:nocc, None] - mf.mo_energy[None, nocc:]
    t = g / (gap[:, :, None, None] + gap[None, None, :, :])
    t_bar = 2 * t - t.transpose(0, 3, 2, 1)
    holes = -2 * np.tensordot(t, t_bar, axes=([1, 2, 3], [1, 2, 3]))
    particles = 2 * np.tensordot(t, t_bar, axes=([0, 2, 3], [0, 2, 3]))
    density = np.asarray(mf.make_rdm1()) + occ @ holes @ occ.T
    density = density + vir @ particles @ vir.T
    return (g * t_bar).sum(), density


# Properties of the synchronicity index, including a case outside its range.
rng = np.random.default_rng(4)
samples = synchronicity(rng.dirichlet(np.full(4, 0.3), 20000))
assert samples.min() > -1e-10 and samples.max() < 1 + 1e-10
assert abs(synchronicity([0.4] * 4) - 1) < 1e-12
assert abs(synchronicity([1, 0, 0, 0])) < 1e-12
sy_two = synchronicity([1, 1, 0, 0])
assert abs(sy_two - 1 / 3) < 1e-12
sy_negative = synchronicity([1, -0.1, 0, 0])
assert sy_negative < 0
show(f'Sy for two completed bonds of four: {sy_two:.4f}')
show(f'Sy for progress 1, -0.1, 0, 0: {sy_negative:.4f}')
show('Bond order in all rows:', ', '.join(NAMES))

# Four-centre saddle, with one exact Hessian at the starting structure.
guess = np.array([
    [0.225, 2.142, 0], [0, 0, 0], [1.407, 0, 0], [1.880, 1.677, 0],
    [-0.215, 2.82, 1.38], [-0.215, 2.82, -1.38],
    [-0.45, -0.30, 0.91], [-0.45, -0.30, -0.91],
    [1.907, -0.25, 0.92], [1.907, -0.25, -0.92]]).ravel() * ANGSTROM
first = mean_field(SYMBOLS, guess, fitted=False)
x_ts, ts, g_ts, n_ts, h_ts = walk(
    SYMBOLS, guess, exact_hessian(first), climb=True, tol=3e-4,
    mirror=MIRROR, dm=first.make_rdm1())
row('Saddle distances', distances(x_ts), 4, 'nm')
show(f'Saddle gradient: {g_ts:.5f} hartree/bohr after {n_ts} evaluations')
assert g_ts < 3e-4, 'saddle search did not converge'
moved = np.linalg.norm((x_ts - guess).reshape(-1, 3), axis=1).max() * BOHR_NM
show(f'Largest atom shift since exact Hessian: {moved:.4f} nm')
q = free_directions(x_ts)
curvatures, vectors = np.linalg.eigh(q.T @ h_ts @ q)
n_negative = int((curvatures < 0).sum())
show('Negative curvatures of updated Hessian:', n_negative)
assert n_negative == 1, curvatures[:4]
mass = np.repeat(ts.mol.atom_mass_list(isotope_avg=True), 3)
v_mass = np.linalg.eigh(h_ts / np.sqrt(np.outer(mass, mass)))[1]
mode = v_mass[:, 0] / np.sqrt(mass)
mode /= np.linalg.norm(mode)


def slope_and_curvature(direction, step=0.05):
    plus, minus = [mean_field(SYMBOLS, x_ts + s * step * direction,
                              dm=ts.make_rdm1()).e_tot for s in (1, -1)]
    return ((plus - minus) / (2 * step),
            (plus + minus - 2 * ts.e_tot) / step**2)


slope, curve = slope_and_curvature(mode)
soft = [slope_and_curvature(q @ vectors[:, k])[1] for k in (1, 2)]
show(f'Reaction-mode slope from energies: {slope:.6f} hartree/bohr')
show(f'Reaction-mode curvature, energies and updated Hessian: {curve:.5f} '
     f'{mode @ h_ts @ mode:.5f} hartree/bohr^2')
row('Energy curvatures on next two updated-Hessian modes', soft, 5, 'hartree/bohr^2')
assert abs(slope) < 5e-4 and curve < 0 and min(soft) > 0
omega = np.sqrt(-curve / (mass @ mode**2) * HARTREE_J
                / const.value('atomic mass constant')
                ) / const.value('Bohr radius')
wavenumber = omega / (2 * np.pi * const.c * 100)
show(f'Approximate imaginary wavenumber magnitude: {wavenumber:.0f} cm^-1')


# Downhill from both sides until the bonding pattern of either side appears.
def is_ethylalane(x):
    d = distances(x)
    return d[2] < 0.115 and d[1] > 0.150 and d[3] > 0.20


def is_ethylene_alane(x):
    d = distances(x)
    return d[2] > 0.20 and d[1] < 0.137 and d[3] < 0.17


if distances(x_ts + 0.1 * mode)[2] < distances(x_ts)[2]:
    mode = -mode
for sign, target, label in ((-1, is_ethylalane, 'Reactant-side'),
                            (1, is_ethylene_alane, 'Product-side')):
    x_end, end, g_end, n_end, _ = walk(
        SYMBOLS, x_ts + sign * 0.25 * mode, h_ts, trust=0.25, tol=1e-3,
        max_steps=16, mirror=MIRROR, dm=ts.make_rdm1(), reached=target)
    row(label + ' walk end distances', distances(x_end), 4, 'nm')
    show(f'  energy from saddle {(end.e_tot - ts.e_tot) * HARTREE_EV:.3f} eV, '
         f'gradient {g_end:.4f} hartree/bohr, evaluations {n_end}')
    assert target(x_end), label + ' walk stopped before its target'
    assert end.e_tot < ts.e_tot

# Staggered reactant; the migrating hydrogen is gauche to aluminium.
start = np.array([
    [-0.774, 1.823, 0], [0, 0, 0], [1.55, 0, 0], [1.94, 0.507, 0.877],
    [-1.084, 2.553, 1.377], [-1.084, 2.553, -1.377],
    [-0.352, -0.531, 0.88], [-0.352, -0.531, -0.88],
    [1.94, 0.507, -0.877], [1.94, -1.01, 0]]).ravel() * ANGSTROM
x_r, reactant, g_r, n_r, _ = walk(SYMBOLS, start,
                                  valence_hessian(SYMBOLS, start))
row('Reactant distances', distances(x_r), 4, 'nm')
show(f'Reactant gradient: {g_r:.5f} hartree/bohr after {n_r} evaluations')
assert g_r < 5e-4, 'reactant did not converge'


def turned(atoms, end, degrees):
    a = x_r.reshape(-1, 3).copy()
    axis = a[end] - a[1]
    turn = Rotation.from_rotvec(np.deg2rad(degrees) * axis
                                / np.linalg.norm(axis))
    a[atoms] = a[end] + turn.apply(a[atoms] - a[end])
    return a


def torsion(a):
    """Absolute Al-Ca-Cb-H angle of the migrating hydrogen, in degrees."""
    axis = (a[2] - a[1]) / np.linalg.norm(a[2] - a[1])
    p, r = a[0] - a[1], a[3] - a[2]
    p, r = p - (p @ axis) * axis, r - (r @ axis) * axis
    cosine = p @ r / (np.linalg.norm(p) * np.linalg.norm(r))
    return np.degrees(np.arccos(np.clip(cosine, -1, 1)))


eclipsed_xyz = min((turned([3, 8, 9], 2, s * 60) for s in (1, -1)), key=torsion)
eclipsed = mean_field(SYMBOLS, eclipsed_xyz.ravel(), dm=reactant.make_rdm1())
twisted = mean_field(SYMBOLS, turned([4, 5], 0, 20).ravel(),
                     dm=reactant.make_rdm1())
turn_ch3 = (eclipsed.e_tot - reactant.e_tot) * HARTREE_EV
turn_alh2 = (twisted.e_tot - reactant.e_tot) * HARTREE_EV
show(f'Energy of rigid CH3 turn to eclipsed form: {turn_ch3:.4f} eV')
show(f'Energy of rigid 20 degree AlH2 turn: {turn_alh2:.5f} eV')
assert turn_ch3 > 0

# Separated products, assembled 2 nm apart in the common atom order.
s_al, s_et = ['Al', 'H', 'H', 'H'], ['C', 'C', 'H', 'H', 'H', 'H']
alane = np.array([[0, 0, 0], [1.59, 0, 0], [-0.795, 1.377, 0],
                  [-0.795, -1.377, 0]]).ravel() * ANGSTROM
ethene = np.array([[0, 0, 0], [1.32, 0, 0], [-0.56, 0, 0.92],
                   [-0.56, 0, -0.92], [1.88, 0, 0.92],
                   [1.88, 0, -0.92]]).ravel() * ANGSTROM
x_al, _, g_al, _, _ = walk(s_al, alane, valence_hessian(s_al, alane))
x_et, _, g_et, _, _ = walk(s_et, ethene, valence_hessian(s_et, ethene))
assert max(g_al, g_et) < 5e-4
pair = np.zeros((10, 3))
pair[[0, 3, 4, 5]] = x_al.reshape(-1, 3) + [0, 2 / BOHR_NM, 0]
pair[[1, 2, 6, 7, 8, 9]] = x_et.reshape(-1, 3)
x_p = pair.ravel()
product = mean_field(SYMBOLS, x_p)
show(f'Product Ca-Cb and Al-H: {distances(x_p)[1]:.4f} '
     f'{distances(x_p)[3]:.4f} nm')
fields = [reactant, ts, product]
b_r, b_ts, b_p = [indices(mf) for mf in fields]
row('Reactant Wiberg indices', b_r)
row('Saddle Wiberg indices', b_ts)
row('Product Wiberg indices', b_p)
unfitted = mean_field(SYMBOLS, x_ts, dm=ts.make_rdm1(), fitted=False)
fit_error = abs(indices(unfitted) - b_ts).max()
show(f'Largest density-fitting error in saddle indices: {fit_error:.1e}')
assert fit_error < 2e-3

# Bond index against the electron-number covariance from a determinant.
orbitals = root_overlap(ts.get_ovlp()) @ ts.mo_coeff[:, ts.mo_occ > 0]
ao = ts.mol.aoslice_by_atom()[:, 2:]
covariance_error = 0.0
for (i, j), index in zip(BONDS, b_ts):
    in_a, in_b = np.zeros(len(orbitals)), np.zeros(len(orbitals))
    in_a[ao[i, 0]:ao[i, 1]] = 1
    in_b[ao[j, 0]:ao[j, 1]] = 1

    def log_generator(a, b):
        weight = np.exp(a * in_a + b * in_b)[:, None]
        return 2 * np.linalg.slogdet(orbitals.T @ (weight * orbitals))[1]

    e = 2e-3
    cov = (log_generator(e, e) - log_generator(e, -e)
           - log_generator(-e, e) + log_generator(-e, -e)) / (4 * e**2)
    covariance_error = max(covariance_error, abs(index + 2 * cov))
show(f'Largest index-covariance mismatch: {covariance_error:.1e}')
assert covariance_error < 1e-5

progress = progress_from([b_r, b_ts, b_p])
row('Progress dB', progress)
show(f'Mean progress: {progress.mean():.4f}')
show(f'Progress spread, largest minus smallest: {np.ptp(progress):.4f}')
row('Absolute deviations from mean', abs(progress - progress.mean()))
show(f'Synchronicity Sy: {synchronicity(progress):.4f}')
assert np.all(progress > 0) and np.all(progress < 1), progress

# The fitted correlation treatment against an unfitted library calculation.
al_fit = mean_field(s_al, x_al, basis='6-31g*')
al_ref = mean_field(s_al, x_al, basis='6-31g*', fitted=False)
al_corr, al_density = mp2_result(al_fit)
reference = mp.MP2(al_ref, frozen=core_count(al_ref))
reference.kernel()
ref_density = al_ref.mo_coeff @ reference.make_rdm1() @ al_ref.mo_coeff.T
assert abs(al_corr - reference.e_corr) < 5e-4
assert abs(al_density - ref_density).max() < 2e-3

# Sensitivity to partition, basis, correlation and conformer.
larger = [mean_field(SYMBOLS, x, basis='6-31g*') for x in (x_r, x_ts, x_p)]
correlated = [mp2_result(mf) for mf in larger]
variants = [
    ('Mayer HF/3-21G', [indices(mf, 'mayer') for mf in fields]),
    ('NAO HF/3-21G', [indices(mf, 'nao') for mf in fields]),
    ('Lowdin HF/6-31G(d)', [indices(mf) for mf in larger]),
    ('Lowdin MP2/6-31G(d)', [indices(mf, density=result[1])
                             for mf, result in zip(larger, correlated)]),
    ('Eclipsed reactant HF/3-21G', [indices(eclipsed), b_ts, b_p])]
for label, triple in variants:
    values = progress_from(triple)
    row(label + ' progress', values, 3)
    show(f'  mean {values.mean():.3f}, Sy {synchronicity(values):.3f}, '
         f'most {NAMES[values.argmax()]}, least {NAMES[values.argmin()]}')

# Energies and neglected effects.
hf = np.array([mf.e_tot for mf in fields]) * HARTREE_EV
mp2 = np.array([mf.e_tot + result[0]
                for mf, result in zip(larger, correlated)]) * HARTREE_EV
barrier = mp2[1] - mp2[0]
show(f'HF/3-21G barrier: {hf[1] - hf[0]:.3f} eV')
show(f'HF/3-21G reaction energy: {hf[2] - hf[0]:.3f} eV')
show(f'HF/6-31G(d) barrier: '
     f'{(larger[1].e_tot - larger[0].e_tot) * HARTREE_EV:.3f} eV')
show(f'MP2/6-31G(d) barrier: {barrier:.3f} eV = '
     f'{barrier * const.e * const.N_A / 1000:.1f} kJ/mol')
show(f'MP2/6-31G(d) reaction energy: {mp2[2] - mp2[0]:.3f} eV')
temperature = 500.0
u = const.h * const.c * wavenumber * 100 / (const.k * temperature)
show(f'Temperature: {temperature:.0f} K; Wigner factor: {1 + u**2 / 24:.2f}')

# Hydride-bridged dimer at an assumed geometry, to size association.
s_di = ['Al', 'Al'] + ['H'] * 6
dimer = np.array([[1.31, 0, 0], [-1.31, 0, 0], [0, 1.15, 0], [0, -1.15, 0],
                  [2.01, 0, 1.40], [2.01, 0, -1.40], [-2.01, 0, 1.40],
                  [-2.01, 0, -1.40]]).ravel() * ANGSTROM
di_fit = mean_field(s_di, dimer, basis='6-31g*')
association = HARTREE_EV * (di_fit.e_tot + mp2_result(di_fit)[0]
                            - 2 * (al_fit.e_tot + al_corr))
show(f'MP2/6-31G(d) energy of 2 AlH3 -> Al2H6: {association:.3f} eV')
assert association < 0
show('every check passed')
```

Running it gives:

```
Sy for two completed bonds of four: 0.3333
Sy for progress 1, -0.1, 0, 0: -0.1481
Bond order in all rows: Al-Ca, Ca-Cb, Cb-H, Al-H
Saddle distances: 0.2154 0.1407 0.1740 0.1719 nm
Saddle gradient: 0.00005 hartree/bohr after 5 evaluations
Largest atom shift since exact Hessian: 0.0165 nm
Negative curvatures of updated Hessian: 1
Reaction-mode slope from energies: -0.000042 hartree/bohr
Reaction-mode curvature, energies and updated Hessian: -0.04770 -0.06574 hartree/bohr^2
Energy curvatures on next two updated-Hessian modes: 0.00449 0.01043 hartree/bohr^2
Approximate imaginary wavenumber magnitude: 971 cm^-1
Reactant-side walk end distances: 0.1941 0.1587 0.1113 0.2030 nm
  energy from saddle -1.422 eV, gradient 0.0258 hartree/bohr, evaluations 5
Product-side walk end distances: 0.2243 0.1347 0.2010 0.1636 nm
  energy from saddle -0.188 eV, gradient 0.0212 hartree/bohr, evaluations 2
Reactant distances: 0.1995 0.1562 0.1086 0.3155 nm
Reactant gradient: 0.00033 hartree/bohr after 5 evaluations
Energy of rigid CH3 turn to eclipsed form: 0.1312 eV
Energy of rigid 20 degree AlH2 turn: -0.00160 eV
Product Ca-Cb and Al-H: 0.1315 0.1600 nm
Reactant Wiberg indices: 0.9214 1.0580 0.9642 0.0100 
Saddle Wiberg indices: 0.5624 1.4086 0.3023 0.5906 
Product Wiberg indices: 0.0000 2.1097 0.0000 0.9681 
Largest density-fitting error in saddle indices: 5.0e-05
Largest index-covariance mismatch: 7.8e-07
Progress dB: 0.3896 0.3334 0.6864 0.6060 
Mean progress: 0.5038
Progress spread, largest minus smallest: 0.3531
Absolute deviations from mean: 0.1143 0.1705 0.1826 0.1022 
Synchronicity Sy: 0.8116
Mayer HF/3-21G progress: 0.480 0.295 0.635 0.539 
  mean 0.487, Sy 0.863, most Cb-H, least Ca-Cb
NAO HF/3-21G progress: 0.369 0.374 0.637 0.605 
  mean 0.496, Sy 0.833, most Cb-H, least Al-Ca
Lowdin HF/6-31G(d) progress: 0.358 0.334 0.687 0.637 
  mean 0.504, Sy 0.791, most Cb-H, least Ca-Cb
Lowdin MP2/6-31G(d) progress: 0.365 0.338 0.695 0.630 
  mean 0.507, Sy 0.796, most Cb-H, least Ca-Cb
Eclipsed reactant HF/3-21G progress: 0.388 0.339 0.684 0.600 
  mean 0.503, Sy 0.815, most Cb-H, least Ca-Cb
HF/3-21G barrier: 1.942 eV
HF/3-21G reaction energy: 1.460 eV
HF/6-31G(d) barrier: 1.765 eV
MP2/6-31G(d) barrier: 1.593 eV = 153.7 kJ/mol
MP2/6-31G(d) reaction energy: 1.425 eV
Temperature: 500 K; Wigner factor: 1.33
MP2/6-31G(d) energy of 2 AlH3 -> Al2H6: -1.431 eV
every check passed
```
